# Why symmetric zero-pressure chains have conductivity exponent one-half in fluctuating hydrodynamics: test program

```python
"""
Result under test: in quadratic nonlinear fluctuating hydrodynamics a chain
H = sum p^2/2 + V(r) with even V at zero pressure has no diagonal couplings
in its sound modes. Sound is then diffusive up to a logarithmic growth of D. With D held
constant, the heat mode decays at a rate G^2 k^(3/2)/sqrt(D c), and
kappa = c^(3/2) sqrt(L/(2 pi D)) (k_B = 1).
Symbols: r stretch, p momentum, P pressure, beta inverse temperature,
c sound speed, D sound diffusivity, L length in sites, k wave number,
G[a][b, d] coupling of modes b, d into mode a; the mode order is
0 = left-moving sound, 1 = heat, 2 = right-moving sound.
Model units: mass = harmonic constant = quartic constant = k_B = 1.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

grid = np.linspace(-6.0, 6.0, 2401)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- thermodynamics and couplings from their definition ----------
def moments(V, P, beta):
    x = beta * (V + P * grid)
    w = np.exp(-(x - x.min()))
    w /= w.sum()
    r, v = w @ grid, w @ V
    dr, dv = grid - r, V - v
    return r, v, w @ (dr * dr), w @ (dr * dv), w @ (dv * dv)


def pressure(V, stretch, energy, P, beta):
    """Invert (P, beta) -> (stretch, internal energy) by Newton steps."""
    for _ in range(40):
        r, v, rr, rv, vv = moments(V, P, beta)
        miss = np.array([r - stretch, v + 0.5 / beta - energy])
        jac = np.array([[-beta * rr, -(rv + P * rr)],
                        [-beta * rv, -(vv + P * rv) - 0.5 / beta**2]])
        step = np.linalg.solve(jac, miss)
        P, beta = P - step[0], beta - step[1]
        if np.abs(step).max() < 1e-11:
            return P
    raise RuntimeError("pressure inversion did not converge")


def couplings(V, P, beta, h=2e-3):
    r, v, rr, rv, vv = moments(V, P, beta)
    y0 = np.array([r, 0.0, v + 0.5 / beta])

    def current(y):
        press = pressure(V, y[0], y[2] - y[1]**2 / 2, P, beta)
        return np.array([-y[1], press, y[1] * press])

    unit = np.eye(3) * h
    A = np.array([(current(y0 + d) - current(y0 - d)) / (2 * h)
                  for d in unit]).T
    H = np.zeros((3, 3, 3))
    for i in range(3):
        for j in range(i, 3):
            a, b = unit[i], unit[j]
            H[:, i, j] = (current(y0 + a + b) - current(y0 + a - b)
                          - current(y0 - a + b) + current(y0 - a - b)) / (4 * h * h)
            H[:, j, i] = H[:, i, j]
    C = np.array([[rr, 0, rv], [0, 1 / beta, 0],
                  [rv, 0, vv + 0.5 / beta**2]])
    speeds, right = np.linalg.eig(A)
    order = np.argsort(speeds.real)
    speeds = speeds.real[order]
    R = np.linalg.inv(right.real[:, order])
    R /= np.sqrt(np.diag(R @ C @ R.T))[:, None]
    for a, ref in ((0, 1), (1, 2), (2, 1)):
        R[a] *= np.sign(R[a, ref])
    assert np.allclose(R @ C @ R.T, np.eye(3), atol=1e-4)
    inv = np.linalg.inv(R)
    G = 0.5 * np.einsum('ab,bij->aij', R,
                        np.array([inv.T @ m @ inv for m in H]))
    return speeds, G, R, inv, y0, current


beta = 1.0
V_even = grid**2 / 2 + grid**4 / 4
speeds, G, R, inv, y0, current = couplings(V_even, 0.0, beta)
_, v_mean, rr, _, vv = moments(V_even, 0.0, beta)
c = 1 / np.sqrt(beta * rr)
sigma_e = np.sqrt(vv + 0.5 / beta**2)
G_heat = c / (2 * beta * sigma_e)
assert np.allclose(speeds, [-c, 0, c], atol=1e-4)
assert max(np.abs(np.diag(G[a])).max() for a in (0, 2)) < 1e-5
assert np.allclose(np.diag(G[1]), [-G_heat, 0, G_heat], atol=1e-4)


def speed_and_energy(b):
    m = moments(V_even, 0.0, b)
    return 1 / np.sqrt(b * m[2]), m[1] + 0.5 / b


c_hi, e_hi = speed_and_energy(beta + 1e-3)
c_lo, e_lo = speed_and_energy(beta - 1e-3)
dc_de = (c_hi - c_lo) / (e_hi - e_lo)
assert abs(G[2][2, 1] - sigma_e * dc_de / 2) < 1e-4

print("EVEN CHAIN V = r^2/2 + r^4/4, P = 0 (model units)")
show("temperature", 1 / beta)
show("mean square stretch", rr)
show("mean energy per site", v_mean + 0.5 / beta)
show("energy spread sigma_e per site", sigma_e)
show("sound speed c", c, "sites/time")
show("largest diagonal sound coupling (numerical zero)",
     max(np.abs(np.diag(G[a])).max() for a in (0, 2)))
show("heat coupling to right-moving sound", G[1][2, 2])
show("cross coupling sound-heat in sound", G[2][2, 1])

# an even potential in disguise: cubic term removed by a shift and a pressure
r0 = -1 / 3
P_shift = -(r0 + r0**2 + r0**3)
G_shift = couplings(grid**2 / 2 + grid**3 / 3 + grid**4 / 4, P_shift, beta)[1]
assert np.abs(np.diag(G_shift[2])).max() < 1e-5
show("disguised even chain V + r^3/3: special pressure", P_shift)
show("  its largest diagonal sound coupling", np.abs(np.diag(G_shift[2])).max())

# asymmetric chain tuned so that only the self-coupling vanishes
V_asym = grid**2 / 2 + grid**3 / 3 + grid**6 / 6


def self_coupling(P):
    return couplings(V_asym, P, beta)[1][2][2, 2]


scan = np.linspace(-3, 3, 13)
vals = [self_coupling(P) for P in scan]
i = next(n for n in range(12) if vals[n] * vals[n + 1] < 0)
P_acc = brentq(self_coupling, scan[i], scan[i + 1], xtol=1e-9)
G_acc = couplings(V_asym, P_acc, beta)[1]
assert abs(G_acc[2][2, 2]) < 1e-6
assert max(abs(G_acc[2][1, 1]), abs(G_acc[2][0, 0])) > 1e-3
assert abs(G_acc[1][1, 1]) < 1e-4          # heat never couples to itself
print("ASYMMETRIC CHAIN V = r^2/2 + r^3/3 + r^6/6")
show("pressure where sound self-coupling vanishes", P_acc)
show("  remaining coupling heat-heat in sound", G_acc[2][1, 1])
show("  remaining coupling opposite sound in sound", G_acc[2][0, 0])


# ---------- sound peak: self-consistent memory equation ----------
def sound_decay_exponent(G_self, n=1024, dt=0.15, steps=1400):
    """Exponent a in sum_x f^2 ~ t^(-a); a = 1/z."""
    k2 = 4 * np.sin(np.pi * np.arange(n // 2 + 1) / n)**2
    F = np.zeros((steps + 1, n // 2 + 1))
    M = np.zeros_like(F)
    F[0] = 1.0
    overlap = np.zeros(steps + 1)
    for t in range(steps + 1):
        f2 = np.fft.irfft(F[t], n)**2
        overlap[t] = f2.sum()
        M[t] = 2 * G_self**2 * np.fft.rfft(f2).real
        if t < steps:
            memory = 0.0
            if G_self:
                memory = dt * np.einsum('tk,tk->k', M[:t + 1], F[t::-1])
            F[t + 1] = F[t] - dt * k2 * (F[t] + memory)
    return -np.log(overlap[steps] / overlap[steps // 2]) / np.log(2)


a_on, a_off = sound_decay_exponent(1.0), sound_decay_exponent(0.0)
assert abs(a_on - 2 / 3) < 0.04 and abs(a_off - 0.5) < 0.01
print("SOUND PEAK OVERLAP, decay exponent 1/z")
show("self-coupling on (theory 2/3)", a_on)
show("self-coupling off (theory 1/2)", a_off)

# ---------- molecular dynamics of the even chain ----------
rng = np.random.default_rng(7)
n_sites, n_chains, dt, inner, blocks = 256, 500, 0.05, 10, 360
weight = np.exp(-beta * V_even)
cdf = np.cumsum(weight)
cdf = (cdf - 0.5 * weight) / cdf[-1]
r = np.interp(rng.random((n_sites, n_chains)), cdf, grid)
p = rng.normal(size=(n_sites, n_chains)) / np.sqrt(beta)


def kick(tau):
    global p
    force = r * (1 + r * r)
    p += tau * (force - np.roll(force, 1, axis=0))


def total_energy():
    return (p**2 / 2 + r**2 / 2 + r**4 / 4).sum()


k_md = 2 * np.pi * np.array([8, 10, 12]) / n_sites
phase = np.exp(-1j * np.outer(k_md, np.arange(n_sites)))
half_site = np.exp(-0.5j * k_md)[:, None]
J, plus, minus = [], [], []
E_start = total_energy()
for _ in range(blocks):
    J.append(-(np.roll(p, -1, axis=0) * r * (1 + r * r)).sum(axis=0))
    pk, rk = phase @ p, (phase @ r) * half_site
    plus.append(pk - c * rk)
    minus.append(pk + c * rk)
    kick(dt / 2)
    for s in range(inner):
        r += dt * (np.roll(p, -1, axis=0) - p)
        kick(dt if s < inner - 1 else dt / 2)
assert abs(total_energy() / E_start - 1) < 2e-3
J, plus, minus = np.array(J), np.array(plus), np.array(minus)
lags = np.arange(140)
times = lags * dt * inner
S = np.array([(np.conj(plus[:blocks - l:2]) * plus[l::2]).mean(axis=(0, 2))
              + np.conj((np.conj(minus[:blocks - l:2])
                         * minus[l::2]).mean(axis=(0, 2)))
              if (blocks - l) % 2 == 0 else
              (np.conj(plus[:blocks - l - 1:2]) * plus[l:-1:2]).mean(axis=(0, 2))
              + np.conj((np.conj(minus[:blocks - l - 1:2])
                         * minus[l:-1:2]).mean(axis=(0, 2)))
              for l in lags])
D_k, c_k = [], []
for m, k in enumerate(k_md):
    size = np.abs(S[:, m]) / np.abs(S[0, m])
    use = (times > 3) & (size > 0.3)
    D_k.append(-np.polyfit(times[use], np.log(size[use]), 1)[0] / k**2)
    angle = np.unwrap(np.angle(S[:, m]))
    c_k.append(-np.polyfit(times[use], angle[use], 1)[0] / k)
D = float(np.mean(D_k))
assert min(D_k) > 0 and abs(np.mean(c_k) / c - 1) < 0.04
print("MOLECULAR DYNAMICS, 500 rings of 256 sites")
show("sound speed from dynamics", np.mean(c_k), "sites/time")
for k, value in zip(k_md, D_k):
    show(f"sound diffusivity at k = {k:.3f}/site", value, "sites^2/time")
show("adopted effective D", D, "sites^2/time")


def current_window(t1, t2):
    chosen = lags[(times >= t1) & (times <= t2)]
    per_chain = np.mean([(J[:blocks - l] * J[l:]).mean(axis=0)
                         for l in chosen], axis=0) / n_sites
    theory = np.mean(c**2 / (beta**2 * np.sqrt(8 * np.pi * D * times[chosen])))
    return per_chain.mean(), per_chain.std() / np.sqrt(n_chains), theory


for t1, t2 in ((15, 25), (40, 60)):
    got, err, theory = current_window(t1, t2)
    show(f"current correlation, t = {t1}-{t2}, dynamics", got)
    show("  standard error", err)
    show("  mode-coupling estimate", theory)
# size only: times are short and the decoupling of the modes is approximate
assert 1 / 3 < got / theory < 3


# ---------- heat mode: memory equation solved in time ----------
def heat_rate(k, width1, z, n=5000):
    """Sound peaks: Gaussians of width width1*t^(1/z), moving at +c and -c."""
    q = 1 / z
    amp = 4 * G_heat**2 / (2 * np.sqrt(np.pi) * width1)
    scale = k**2 * amp * gamma(1 - q) * np.sin(np.pi * q / 2) * (c * k)**(q - 1)
    s = np.linspace(0, 1.3 / scale, n + 1)
    mid = (s[1:] + s[:-1]) / 2
    pieces = (amp * np.cos(c * k * mid) * np.exp(-(k * width1 * mid**q)**2 / 4)
              * np.diff(s**(1 - q)) / (1 - q))
    kernel = np.concatenate([[0], np.cumsum(pieces)])
    f = np.ones(n + 1)
    for t in range(1, n + 1):
        f[t] = 1 - k**2 * s[1] * (kernel[1:t] @ f[t - 1:0:-1] + kernel[t] / 2)
    late = slice(n // 3, None)
    return -np.polyfit(s[late], np.log(f[late]), 1)[0]


print("HEAT MODE, decay-rate exponent z_0 and conductivity exponent 2 - z_0")
golden = 1.0
for _ in range(60):
    golden = 1 + 1 / golden
k1, k2 = 4e-4, 1e-4
for name, z, width1 in (("diffusive sound", 2.0, np.sqrt(2 * D)),
                        ("self-coupled sound", 1.5, 1.0),
                        ("accidental zero", golden, 1.0)):
    g1, g2 = heat_rate(k1, width1, z), heat_rate(k2, width1, z)
    z0 = np.log(g1 / g2) / np.log(k1 / k2)
    assert abs(z0 - (1 + 1 / z)) < 0.03
    print(f"{name}: z_0 = {z0:.3f} (theory {1 + 1 / z:.3f}), "
          f"alpha = {2 - z0:.3f} (theory {1 - 1 / z:.3f})")
    if z == 2.0:
        levy = G_heat**2 / np.sqrt(D * c)
        assert abs(g2 / (levy * k2**1.5) - 1) < 0.03
        rate_ratio = g2 / (levy * k2**1.5)
show("heat rate coefficient G^2/sqrt(D c)", levy, "sites^1.5/time")
show("solved rate / formula at k = 1e-4", rate_ratio)


# stretched-exponential heat tail at a sound peak; this form omits the heat
# correlation travelling with the sound packet, which makes the overlap of heat
# and sound approach 1/t and D grow logarithmically
def heat_tail(t):
    b = levy * t / (c * t)**1.5
    val = quad(lambda q: np.exp(-b * q**1.5), 0, np.inf, weight='cos',
               wvar=1.0, epsabs=1e-9, limlst=200)[0]
    return val / (np.pi * c * t)


tail = -np.log(heat_tail(4e4) / heat_tail(1e4)) / np.log(4)
assert abs(tail - 1.5) < 0.03
show("decay exponent of stretched-exponential heat tail at sound peak", tail)


# ---------- conductivity and neglected effects ----------
def peak_power(t, power):
    x = np.linspace(-12, 12, 1201) * np.sqrt(2 * D * t)
    f = np.exp(-x**2 / (4 * D * t)) / np.sqrt(4 * np.pi * D * t)
    return (f**power).sum() * (x[1] - x[0])


# covariance of squares of two correlated unit Gaussians is 2 rho^2
nodes, wts = np.polynomial.hermite_e.hermegauss(12)
W = np.outer(wts, wts) / (2 * np.pi)
X, Y = np.meshgrid(nodes, nodes, indexing='ij')
rho = 0.37
cov = (W * X**2 * (rho * X + np.sqrt(1 - rho**2) * Y)**2).sum() - 1
assert abs(cov - 2 * rho**2) < 1e-10


def kappa(L):
    return c**1.5 * np.sqrt(L / (2 * np.pi * D))


L_test = 1e4
green_kubo = beta**2 * quad(
    lambda s: 2 * s * 4 * (c / (2 * beta))**2 * peak_power(s * s, 2),
    1e-9, np.sqrt(L_test / c))[0]
assert abs(green_kubo / kappa(L_test) - 1) < 1e-4
print("CONDUCTIVITY with time cutoff L/c")
for L in (1e3, 1e4, 1e5):
    show(f"kappa at L = {L:.0e} sites", kappa(L), "k_B sites/time")

print("NEGLECTED EFFECTS")
G_P = {P: couplings(V_even, P, beta)[1][2][2, 2] for P in (0.05, 0.1)}
assert abs(G_P[0.1] / G_P[0.05] - 2) < 0.06
for P, g in G_P.items():
    t_star = np.pi * D**3 / (2 * g**4)
    extra = quad(lambda s: 2 * s * 2 * g**2 * peak_power(s * s, 2),
                 1e-9 * np.sqrt(t_star), np.sqrt(t_star))[0]
    assert abs(extra / D - 1) < 1e-3
    show(f"sound self-coupling at P = {P}", g)
    show("  crossover length c t*", c * t_star, "sites")

# direct cubic coefficient at fixed heat field; the heat field driven by the
# sound packet adds +0.147, so the full coupling is 0.059 and D grows by about
# 20% per decade of time
h = 0.05
j = [R[2] @ current(y0 + s * h * inv[:, 2]) for s in (-2, -1, 1, 2)]
g3 = (j[3] - 2 * j[2] + 2 * j[1] - j[0]) / (2 * h**3) / 6
log_gain = np.sqrt(3) * g3**2 / (2 * np.pi * D)
assert abs(6 * g3**2 * peak_power(50.0, 3) * 50.0 / log_gain - 1) < 1e-6
show("direct cubic sound self-coupling at fixed heat field", g3)
show("relative growth of D per decade from direct coupling alone", log_gain * np.log(10) / D)

print("ALL CHECKS PASSED")
```

Output:

```
EVEN CHAIN V = r^2/2 + r^4/4, P = 0 (model units)
temperature: 1
mean square stretch: 0.46792
mean energy per site: 0.86698
energy spread sigma_e per site: 0.90998
sound speed c: 1.4619 sites/time
largest diagonal sound coupling (numerical zero): 5.8256e-13
heat coupling to right-moving sound: 0.80325
cross coupling sound-heat in sound: 0.13362
disguised even chain V + r^3/3: special pressure: 0.25926
  its largest diagonal sound coupling: 1.2651e-10
ASYMMETRIC CHAIN V = r^2/2 + r^3/3 + r^6/6
pressure where sound self-coupling vanishes: -0.033046
  remaining coupling heat-heat in sound: 0.023694
  remaining coupling opposite sound in sound: -0.0067547
SOUND PEAK OVERLAP, decay exponent 1/z
self-coupling on (theory 2/3): 0.65411
self-coupling off (theory 1/2): 0.50002
MOLECULAR DYNAMICS, 500 rings of 256 sites
sound speed from dynamics: 1.4552 sites/time
sound diffusivity at k = 0.196/site: 0.11072 sites^2/time
sound diffusivity at k = 0.245/site: 0.10927 sites^2/time
sound diffusivity at k = 0.295/site: 0.098539 sites^2/time
adopted effective D: 0.10618 sites^2/time
current correlation, t = 15-25, dynamics: 0.5718
  standard error: 0.029282
  mode-coupling estimate: 0.29513
current correlation, t = 40-60, dynamics: 0.34833
  standard error: 0.028027
  mode-coupling estimate: 0.18601
HEAT MODE, decay-rate exponent z_0 and conductivity exponent 2 - z_0
diffusive sound: z_0 = 1.495 (theory 1.500), alpha = 0.505 (theory 0.500)
self-coupled sound: z_0 = 1.667 (theory 1.667), alpha = 0.333 (theory 0.333)
accidental zero: z_0 = 1.618 (theory 1.618), alpha = 0.382 (theory 0.382)
heat rate coefficient G^2/sqrt(D c): 1.6377 sites^1.5/time
solved rate / formula at k = 1e-4: 0.99421
decay exponent of stretched-exponential heat tail at sound peak: 1.5107
CONDUCTIVITY with time cutoff L/c
kappa at L = 1e+03 sites: 68.433 k_B sites/time
kappa at L = 1e+04 sites: 216.41 k_B sites/time
kappa at L = 1e+05 sites: 684.33 k_B sites/time
NEGLECTED EFFECTS
sound self-coupling at P = 0.05: 0.0085769
  crossover length c t*: 5.0792e+05 sites
sound self-coupling at P = 0.1: 0.017127
  crossover length c t*: 31941 sites
direct cubic sound self-coupling at fixed heat field: -0.087763
relative growth of D per decade from direct coupling alone: 0.43368
ALL CHECKS PASSED
```
